# Frequency roll-off of gate-to-channel capacitance in a long transistor: a numerical check

```python
"""Gate-to-channel admittance of a long transistor channel grounded at both ends.

Result under test: Y = j w C0 tanh(lam)/lam, lam = sqrt(j w tau),
C0 = width*length*c_gc, tau = R_s*c_cc*length^2/4.
c_gc: channel charge per area per volt on the gate.
c_cc: channel charge per area per volt on the channel itself.
R_s: channel sheet resistance; w: angular frequency.
Measured capacitance C = Im(Y)/w; loss G/w = Re(Y)/w.
Internal quantities are in SI units, except contact_ohm_um (ohm um),
trap_density (per eV per m2) and the oxide fields (MV/cm).
Device inputs are rough typical values
for a silicon transistor with a hafnium-oxide/silicon-oxide gate stack.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q, eps0, hbar = sc.e, sc.epsilon_0, sc.hbar
AREA_CAP = 1e-2          # 1 uF/cm2 in F/m2
UM, NM = 1e-6, 1e-9

# Inputs
temperature = 300.0
length, width = 100 * UM, 10 * UM
t_sio2, k_sio2 = 0.8 * NM, 3.9
t_hfo2, k_hfo2 = 4.0 * NM, 20.0
k_si = 11.7
density = 5e12 * 1e4     # electrons per m2
mobility = 200e-4        # m2/Vs
doping, n_intrinsic = 1e18 * 1e6, 1e10 * 1e6
c_inv = 8.0 * AREA_CAP
mass_ratio, valleys = 0.19, 2
gate_amplitude = 0.020
leak_current = 1e-2 * 1e4       # A/m2
leak_slope = 5e-2 * 1e4         # S/m2
contact_ohm_um = 500.0         # per side
overlap_per_width = 0.3e-15 / UM  # F/m per side
trap_density = 1e12 * 1e4      # per eV per m2

# Local capacitances
thermal_energy = sc.k * temperature
c_ox = eps0 / (t_sio2 / k_sio2 + t_hfo2 / k_hfo2)
surface_bend = 2 * thermal_energy / q * np.log(doping / n_intrinsic)
depletion_width = np.sqrt(2 * k_si * eps0 * surface_bend / (q * doping))
c_dep = k_si * eps0 / depletion_width


def local_capacitances(inversion_cap):
    total = c_ox + c_dep + inversion_cap
    return (c_ox * inversion_cap / total,
            (c_ox + c_dep) * inversion_cap / total)


c_gc, c_cc = local_capacitances(c_inv)
charge = q * density
sheet_res = 1 / (mobility * charge)
tau = sheet_res * c_cc * length**2 / 4
c_total = width * length * c_gc


def response(w_tau):
    lam = np.sqrt(1j * w_tau)
    return np.tanh(lam) / lam


def real_response(w_tau):
    """Capacitance and loss, both divided by C0, in real functions."""
    s = np.sqrt(2 * w_tau)
    bottom = s * (np.cosh(s) + np.cos(s))
    return ((np.sinh(s) + np.sin(s)) / bottom,
            (np.sinh(s) - np.sin(s)) / bottom)


def ladder(freq, chan_length=length, inv_cap=c_inv, leak=0.0,
           contact=0.0, both_ends=True, cells=401):
    """Nodal solution of the discrete circuit for a gate signal of 1 V.

    Every cell has a surface node and a channel node. Returns C - i G/w
    (from the current in the grounded ends) and the channel potentials.
    """
    w = 2 * np.pi * freq
    dx = chan_length / cells
    area = width * dx
    link = width / (sheet_res * dx)
    end = 1 / (0.5 / link + contact)
    y_inv = 1j * w * area * inv_cap
    band = np.zeros((5, 2 * cells), complex)
    rhs = np.zeros(2 * cells, complex)
    band[2, 0::2] = 1j * w * area * (c_ox + c_dep) + y_inv
    band[2, 1::2] = y_inv + leak * area + 2 * link
    band[2, 1] += end - link
    band[2, -1] += (end if both_ends else 0.0) - link
    band[1, 1::2] = -y_inv
    band[3, 0::2] = -y_inv
    band[0, 3::2] = -link
    band[4, 1:-2:2] = -link
    rhs[0::2] = 1j * w * area * c_ox
    rhs[1::2] = leak * area
    potential = solve_banded((2, 2), band, rhs)[1::2]
    current = end * potential[0]
    if both_ends:
        current += end * potential[-1]
    return current / (1j * w), potential


def freq_of(w_tau):
    return w_tau / (2 * np.pi * tau)


# Discrete circuit against the closed form, including the channel potential
worst_ladder = 0.0
for w_tau in (0.1, 1.0, 3.0, 30.0):
    cap, potential = ladder(freq_of(w_tau))
    ratio = cap / c_total
    worst_ladder = max(worst_ladder,
                       abs(ratio / response(w_tau) - 1))
    c_real, loss_real = real_response(w_tau)
    assert abs(ratio.real / c_real - 1) < 1e-3
    assert abs(-ratio.imag / loss_real - 1) < 1e-3
    middle = c_gc / c_cc * (1 - 1 / np.cosh(np.sqrt(1j * w_tau)))
    assert abs(potential[200] / middle - 1) < 1e-3
assert worst_ladder < 1e-3

# Low- and high-frequency laws against the discrete circuit
low = ladder(freq_of(0.1))[0] / c_total
assert abs((1 - low.real) / (2 * 0.1**2 / 15) - 1) < 1e-2
assert abs(-low.imag / (0.1 / 3) - 1) < 1e-2
high = ladder(freq_of(30.0))[0] / c_total
assert abs(high.real * np.sqrt(60.0) - 1) < 5e-3
assert abs(-high.imag * np.sqrt(60.0) - 1) < 5e-3

# One open end makes the time constant four times larger
one_end = ladder(freq_of(1.0), both_ends=False)[0] / c_total
assert abs(one_end / response(4.0) - 1) < 1e-3


# Loss peak: closed form, and its length scaling in the discrete circuit
def ladder_peak(chan_length):
    def negative_loss(log_f):
        return ladder(np.exp(log_f), chan_length)[0].imag / c_total
    found = minimize_scalar(negative_loss, method="bounded",
                            bounds=(np.log(1e4), np.log(1e8)),
                            options={"xatol": 1e-5})
    return np.exp(found.x)


peak = minimize_scalar(lambda x: -real_response(x)[1],
                       bounds=(0.1, 20), method="bounded")
peak_full, peak_half = ladder_peak(length), ladder_peak(length / 2)
assert abs(peak_full / freq_of(peak.x) - 1) < 1e-2
assert abs(peak_half / peak_full / 4 - 1) < 1e-2

# Length that keeps the capacitance error at 1 percent for 1 MHz
half_point = brentq(lambda x: real_response(x)[0] - 0.5, 0.1, 20)
one_percent = brentq(lambda x: real_response(x)[0] - 0.99, 0.01, 2)
max_length = length * np.sqrt(one_percent / (2 * np.pi * 1e6 * tau))
check = ladder(1e6, max_length)[0].real / (width * max_length * c_gc)
assert abs(check - 0.99) < 1e-4


def nonlinear_response(modulation, w_tau, cells=80):
    """First harmonic of stored charge when conductance follows charge.

    n is charge over its dc value, on half the channel; time is phase w*t.
    """
    h = 1 / cells

    def rate(phase, n):
        p = n * n / 2
        edge = (1 + modulation * np.cos(phase))**2 / 2
        flux = np.empty(cells + 1)
        flux[0] = 0.0
        flux[1:-1] = np.diff(p) / h
        flux[-1] = (edge - p[-1]) / (h / 2)
        return np.diff(flux) / (h * w_tau)

    phases = 2 * np.pi * (4 + np.arange(64) / 64)
    run = solve_ivp(rate, (0, 10 * np.pi), np.full(cells, 1 + modulation),
                    method="LSODA", t_eval=phases, rtol=1e-9, atol=1e-11,
                    lband=1, uband=1)
    assert run.success
    stored = run.y.mean(axis=0) - 1
    return 2 * np.mean(stored * np.exp(-1j * phases)) / modulation


# Time-domain check, and second-order size of the amplitude correction
linear_run = nonlinear_response(0.01, 3.0)
assert abs(linear_run / response(3.0) - 1) < 1e-3
deviation_02 = abs(nonlinear_response(0.2, 3.0) - linear_run)
deviation_04 = abs(nonlinear_response(0.4, 3.0) - linear_run)
order_ratio = deviation_04 / deviation_02
assert 3.4 < order_ratio < 4.8
modulation = c_gc * gate_amplitude / charge
amplitude_error = abs(nonlinear_response(modulation, 3.0)
                      / linear_run - 1)

# Depletion capacitance from the derivative of depletion charge
def depletion_charge(bend):
    return np.sqrt(2 * k_si * eps0 * q * doping * bend)


step = 1e-4
slope = (depletion_charge(surface_bend + step)
         - depletion_charge(surface_bend - step)) / (2 * step)
assert abs(slope / c_dep - 1) < 1e-6

# Degeneracy in one subband: closed form against the Fermi integral
dos = valleys * mass_ratio * sc.m_e / (np.pi * hbar**2)
filling = density / (dos * thermal_energy)
eta = np.log(np.expm1(filling))
c_fermi = q**2 * dos * (1 - np.exp(-filling))
c_boltz = q**2 * density / thermal_energy


def subband_density(reduced_level):
    value = quad(lambda e: 1 / (1 + np.exp(e - reduced_level)), 0, 60,
                 epsabs=1e-12, epsrel=1e-12, limit=200)[0]
    return dos * thermal_energy * value


assert abs(subband_density(eta) / density - 1) < 1e-7
slope = (subband_density(eta + 1e-3) - subband_density(eta - 1e-3)) / 2e-3
assert abs(q**2 * slope / thermal_energy / c_fermi - 1) < 1e-5
c_inv_boltz = 1 / (1 / c_inv - 1 / c_fermi + 1 / c_boltz)
boltz_shift = local_capacitances(c_inv_boltz)[0] / c_gc - 1

# Other neglected effects, from the discrete circuit where possible
base_low, base_mid = ladder(1e4)[0].real, ladder(1e6)[0].real
leak_low = ladder(1e4, leak=leak_slope)[0].real / base_low - 1
leak_mid = ladder(1e6, leak=leak_slope)[0].real / base_mid - 1
contact = contact_ohm_um * UM / width
contact_mid = ladder(1e6, contact=contact)[0].real / base_mid - 1
c_trap = q * trap_density
trap_low = ladder(1e4, inv_cap=c_inv + c_trap)[0].real / base_low - 1
trap_mid = ladder(1e6, inv_cap=c_inv + c_trap)[0].real / base_mid - 1
dc_drop = sheet_res * leak_current * length**2 / 8
small_leak = leak_current / 1.0
dc_potential = ladder(1.0, leak=small_leak)[1][200].real
assert abs(dc_potential / dc_drop - 1) < 1e-2
overlap = 2 * overlap_per_width * width / c_total
inertia = 2 * np.pi * 1e7 * mobility * mass_ratio * sc.m_e / q
displacement = charge + q * doping * depletion_width
field_sio2 = displacement / (k_sio2 * eps0) / 1e8
field_hfo2 = displacement / (k_hfo2 * eps0) / 1e8
hot_factor = (400 / temperature)**-1.5

print(f"Temperature: {temperature:.0f} K")
print(f"Channel length, width: {length/UM:.0f}, {width/UM:.0f} um")
print(f"SiO2 thickness {t_sio2/NM:.1f} nm, rel. permittivity {k_sio2}")
print(f"HfO2 thickness {t_hfo2/NM:.1f} nm, rel. permittivity {k_hfo2}")
print(f"Silicon rel. permittivity: {k_si}")
print(f"Electron density: {density/1e4:.1e} cm^-2")
print(f"Mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Doping, intrinsic: {doping/1e6:.0e}, {n_intrinsic/1e6:.0e} cm^-3")
print(f"Surface band bending (threshold estimate): {surface_bend:.3f} V")
print(f"Depletion width (threshold estimate): {depletion_width/NM:.1f} nm")
print(f"c_ox: {c_ox/AREA_CAP:.3f} uF/cm2")
print(f"c_inv (input): {c_inv/AREA_CAP:.3f} uF/cm2")
print(f"c_d: {c_dep/AREA_CAP:.3f} uF/cm2")
print(f"c_gc: {c_gc/AREA_CAP:.3f} uF/cm2")
print(f"c_cc: {c_cc/AREA_CAP:.3f} uF/cm2; c_gc/c_cc: {c_gc/c_cc:.3f}")
print(f"Electron charge: {charge*100:.3f} uC/cm2")
print(f"Sheet resistance: {sheet_res:.0f} ohm per square")
print(f"Time constant tau: {tau*1e9:.1f} ns")
print(f"C0: {c_total*1e12:.2f} pF")
for freq in (1e4, 1e5, 1e6, 1e7):
    wt = 2 * np.pi * freq * tau
    c_rel, g_rel = real_response(wt)
    print(f"f={freq/1e3:.0f} kHz: w*tau={wt:.4f}, C/C0={c_rel:.4f}, "
          f"C={c_rel*c_total*1e12:.2f} pF, G/(w C0)={g_rel:.4f}")
short_wt = 2 * np.pi * 1e6 * tau / 100
print(f"10 um channel at 1 MHz: C/C0={real_response(short_wt)[0]:.6f}")
print(f"Half capacitance: w*tau={half_point:.3f}, "
      f"f={freq_of(half_point)/1e6:.3f} MHz")
print(f"Loss peak: w*tau={peak.x:.3f}, f={freq_of(peak.x)/1e6:.3f} MHz, "
      f"G/(w C0)={-peak.fun:.4f}")
print(f"Circuit peak frequency ratio, L/2 to L: {peak_half/peak_full:.3f}")
print(f"1% capacitance error: w*tau={one_percent:.4f}, "
      f"f={freq_of(one_percent)/1e3:.1f} kHz")
print(f"Longest channel for 1% error at 1 MHz: {max_length/UM:.1f} um")
print(f"Worst circuit-formula relative difference: {worst_ladder:.1e}")
print(f"Nonlinear deviation ratio, doubled amplitude: {order_ratio:.2f}")
print(f"Gate amplitude {gate_amplitude*1e3:.0f} mV: charge modulation "
      f"{100*modulation:.2f}%, response change from low-amplitude run {100*amplitude_error:.4f}%")
print(f"Leakage inputs: {leak_current/1e4:.0e} A/cm2, "
      f"{leak_slope/1e4:.0e} S/cm2")
print(f"Leakage shift of C, 10 kHz and 1 MHz: {100*leak_low:.3f}%, "
      f"{100*leak_mid:.3f}%")
print(f"Leakage dc drop in channel: {dc_drop*1e3:.3f} mV")
print(f"Contact {contact:.0f} ohm per side: C shift at 1 MHz "
      f"{100*contact_mid:.3f}%")
print(f"Overlap {overlap_per_width*UM*1e15:.1f} fF/um per side: "
      f"{100*overlap:.3f}% of C0")
print(f"Traps {trap_density/1e4:.0e} /eV/cm2: c_trap="
      f"{c_trap/AREA_CAP:.3f} uF/cm2")
print(f"Fast-trap shift of C, 10 kHz and 1 MHz: {100*trap_low:.3f}%, "
      f"{100*trap_mid:.3f}%")
print(f"Electron inertia, w*t_scatter at 10 MHz: {inertia:.1e}")
print(f"Subband: mass {mass_ratio} m_e, valleys {valleys}, "
      f"Fermi level {eta*thermal_energy/q*1e3:.1f} meV above edge")
print(f"Density-of-states capacitance, Fermi and Boltzmann: "
      f"{c_fermi/AREA_CAP:.1f}, {c_boltz/AREA_CAP:.1f} uF/cm2")
print(f"c_gc shift if Boltzmann were used: {100*boltz_shift:.2f}%")
print(f"Field in SiO2, HfO2: {field_sio2:.2f}, {field_hfo2:.2f} MV/cm")
print(f"400 K, mobility as T^-1.5, same density and capacitances: frequencies times {hot_factor:.3f}")
print("PASS")
```

It prints:

```
Temperature: 300 K
Channel length, width: 100, 10 um
SiO2 thickness 0.8 nm, rel. permittivity 3.9
HfO2 thickness 4.0 nm, rel. permittivity 20.0
Silicon rel. permittivity: 11.7
Electron density: 5.0e+12 cm^-2
Mobility: 200 cm2/Vs
Doping, intrinsic: 1e+18, 1e+10 cm^-3
Surface band bending (threshold estimate): 0.952 V
Depletion width (threshold estimate): 35.1 nm
c_ox: 2.186 uF/cm2
c_inv (input): 8.000 uF/cm2
c_d: 0.295 uF/cm2
c_gc: 1.668 uF/cm2
c_cc: 1.894 uF/cm2; c_gc/c_cc: 0.881
Electron charge: 0.801 uC/cm2
Sheet resistance: 6242 ohm per square
Time constant tau: 295.5 ns
C0: 16.68 pF
f=10 kHz: w*tau=0.0186, C/C0=1.0000, C=16.68 pF, G/(w C0)=0.0062
f=100 kHz: w*tau=0.1856, C/C0=0.9954, C=16.61 pF, G/(w C0)=0.0615
f=1000 kHz: w*tau=1.8565, C/C0=0.7063, C=11.78 pF, G/(w C0)=0.3983
f=10000 kHz: w*tau=18.5646, C/C0=0.1632, C=2.72 pF, G/(w C0)=0.1635
10 um channel at 1 MHz: C/C0=0.999954
Half capacitance: w*tau=3.116, f=1.678 MHz
Loss peak: w*tau=2.541, f=1.369 MHz, G/(w C0)=0.4172
Circuit peak frequency ratio, L/2 to L: 4.000
1% capacitance error: w*tau=0.2756, f=148.4 kHz
Longest channel for 1% error at 1 MHz: 38.5 um
Worst circuit-formula relative difference: 9.4e-05
Nonlinear deviation ratio, doubled amplitude: 4.01
Gate amplitude 20 mV: charge modulation 4.16%, response change from low-amplitude run 0.0140%
Leakage inputs: 1e-02 A/cm2, 5e-02 S/cm2
Leakage shift of C, 10 kHz and 1 MHz: -0.553%, -0.338%
Leakage dc drop in channel: 0.780 mV
Contact 50 ohm per side: C shift at 1 MHz -0.237%
Overlap 0.3 fF/um per side: 0.036% of C0
Traps 1e+12 /eV/cm2: c_trap=0.160 uF/cm2
Fast-trap shift of C, 10 kHz and 1 MHz: 0.467%, 0.218%
Electron inertia, w*t_scatter at 10 MHz: 1.4e-06
Subband: mass 0.19 m_e, valleys 2, Fermi level 22.4 meV above edge
Density-of-states capacitance, Fermi and Boltzmann: 17.9, 31.0 uF/cm2
c_gc shift if Boltzmann were used: 4.67%
Field in SiO2, HfO2: 3.95, 0.77 MV/cm
400 K, mobility as T^-1.5, same density and capacitances: frequencies times 0.650
PASS
```
